# Why chloride protects copper(I) from disproportionation, and how much is needed

**Question.** In water, dissolved copper(I) tends to turn into copper(II) and copper metal. Why does chloride hold this reaction back, and at what chloride concentration are the dissolved populations of copper(I) and copper(II) equal?

**Answer.**

## The mechanism

The reaction to be held back is

$$
2\,\mathrm{Cu^+} \rightleftharpoons \mathrm{Cu^{2+}} + \mathrm{Cu(s)} .
$$

It is driven by the chemical potential of the free ion $\mathrm{Cu^+}$. Chloride binds this ion:

$$
\mathrm{Cu^+} + 2\,\mathrm{Cl^-} \rightleftharpoons \mathrm{CuCl_2^-} .
$$

The product, dichlorocuprate, still contains copper in oxidation state I. Binding therefore leaves the amount of dissolved Cu(I) unchanged but reduces the part of it present as free $\mathrm{Cu^+}$. The chemical potential of Cu(I) falls, and with it the tendency to disproportionate.

The effect is strong because the reaction takes two Cu(I) for each Cu(II) it makes. If binding reduces the free fraction of Cu(I) tenfold, the Cu(II) concentration in equilibrium with a given amount of dissolved Cu(I) falls by a factor of ten for each of the two ions, a hundredfold in all.

This explains how binding acts on the equilibrium. The strength of the copper–chloride bond enters as a given constant; its electronic origin is a separate matter.

## Assumptions

The solution is treated as ideal and dilute. Every concentration in a formula is divided by 1 mol/L, so that equilibrium constants and arguments of logarithms are pure numbers. Copper metal is present as a pure solid. Oxygen is excluded, since it would oxidise Cu(I), and the solution is acidic enough to keep out oxides and hydrolysed ions. Other ions balance the charge but do not bind copper. The basic model has the dissolved species $\mathrm{Cu^+}$, $\mathrm{Cu^{2+}}$, $\mathrm{CuCl_2^-}$ and $\mathrm{Cl^-}$.

"Population" means the concentration of dissolved copper atoms in one oxidation state. Metal is not counted in it.

## From chemical potentials to the effective constant

In an ideal dilute solution a species $i$ has the chemical potential, per particle,

$$
\mu_i=\mu_i^\circ+k_BT\ln c_i ,
$$

while the pure metal has $\mu_{\rm Cu}=\mu_{\rm Cu}^\circ$. At fixed temperature and pressure, equilibrium is the minimum of the Gibbs energy. A small advance of disproportionation must then leave that energy unchanged to first order:

$$
\mu_{\rm Cu^{2+}}+\mu_{\rm Cu}-2\mu_{\rm Cu^+}=0 .
$$

Inserting the chemical potentials and collecting the logarithms gives

$$
k_BT\ln\frac{[\mathrm{Cu^{2+}}]}{[\mathrm{Cu^+}]^2}
=2\mu^\circ_{\rm Cu^+}-\mu^\circ_{\rm Cu^{2+}}-\mu^\circ_{\rm Cu}.
$$

The right side does not depend on composition. Calling it $k_BT\ln K$, we have

$$
K=\frac{[\mathrm{Cu^{2+}}]}{[\mathrm{Cu^+}]^2}. \tag{1}
$$

The same constant follows from two standard electrode potentials. Let $E_1$ belong to $\mathrm{Cu^+}+e^-\rightleftharpoons\mathrm{Cu}$ and $E_2$ to $\mathrm{Cu^{2+}}+e^-\rightleftharpoons\mathrm{Cu^+}$. Apart from a common constant set by the reference electrode,

$$
eE_1=\mu^\circ_{\rm Cu^+}-\mu^\circ_{\rm Cu},\qquad
eE_2=\mu^\circ_{\rm Cu^{2+}}-\mu^\circ_{\rm Cu^+}.
$$

Subtracting removes the common constant and reproduces the combination above:

$$
e(E_1-E_2)=k_BT\ln K. \tag{2}
$$

A large $K$ thus means that $E_1$ lies above $E_2$.

The same argument applied to complex formation gives

$$
\beta=\frac{[\mathrm{CuCl_2^-}]}{[\mathrm{Cu^+}]\,x^2}, \qquad x=[\mathrm{Cl^-}],
$$

where $x$ is free chloride. Let $m$ be the whole Cu(I) population. Then

$$
m=[\mathrm{Cu^+}]+[\mathrm{CuCl_2^-}]
=[\mathrm{Cu^+}](1+\beta x^2)=a[\mathrm{Cu^+}],
\qquad a=1+\beta x^2 .
$$

The binding factor $a$ is the ratio of all Cu(I) to free $\mathrm{Cu^+}$. Let $n$ be the Cu(II) population, here equal to $[\mathrm{Cu^{2+}}]$. Substituting $[\mathrm{Cu^+}]=m/a$ in equation (1) gives

$$
n=K\left(\frac{m}{a}\right)^2=K_{\rm eff}m^2,
\qquad K_{\rm eff}=\frac{K}{a^2}. \tag{3}
$$

This is the mechanism in quantitative form. At a given $m$, binding lowers the chemical potential of Cu(I) by $k_BT\ln a$ per ion. Two ions enter the reaction, so its driving energy falls by $2k_BT\ln a$, and its constant falls by $a^2$.

## The chloride concentration at equal populations

Set $m=n=p$ in equation (3):

$$
p=\frac{K}{a^2}p^2 .
$$

Since $p$ is not zero, we may divide by it and multiply by $a^2$, which gives $a^2=Kp$. The binding factor is positive, so the positive root applies:

$$
1+\beta x^2=\sqrt{Kp}.
$$

Subtracting one, dividing by $\beta$ and taking the positive root gives

$$
x_*=\sqrt{\frac{\sqrt{Kp}-1}{\beta}},\qquad Kp\ge1. \tag{4}
$$

The question therefore has no single answer valid for every solution: the chloride concentration depends on $p$, half the dissolved copper. The reason is again that disproportionation is second order in Cu(I). From equation (3), $n/m=Km/a^2$, so at fixed free chloride a lower copper concentration favours Cu(I). Adding water is different, because it also dilutes the chloride and so lowers $a$.

At $Kp=1$ the populations are equal without chloride. For less dissolved copper than $2/K$, Cu(I) is already the majority. Indeed, if $n\ge m$ held at $x=0$, then $Km\ge1$, and the total $m+n$ would be at least $2/K$, contrary to the assumption.

In the opposite limit, $Kp\gg1$, the one under the outer root can be dropped:

$$
x_*\simeq\frac{(Kp)^{1/4}}{\sqrt\beta}.
$$

In this regime, sixteen times more copper needs about twice as much free chloride. With the constants used below, solid CuCl limits $p$ to $2.6\times10^{-4}$ mol/L, and within the accessible range the factor is 2.2 or more. One square root comes from the two Cu(I) ions in disproportionation, the other from the two chlorides in the complex.

Equation (4) gives free chloride. The amount that must be supplied also includes two chlorides in every complex. At equality,

$$
[\mathrm{CuCl_2^-}]=\beta x_*^2[\mathrm{Cu^+}]
=\frac{p\,\beta x_*^2}{a},
$$

and hence the total chloride is

$$
X_*=x_*+\frac{2p\,\beta x_*^2}{a}. \tag{5}
$$

## A numerical case

Take $K=10^6$, $\beta=10^5$ and $T=300$ K. These are round model parameters of the rough size found for copper, not precise data. Let each dissolved population be $p=10^{-4}$ mol/L, so that dissolved copper amounts to $2\times10^{-4}$ mol/L. Then

$$
Kp=100,\qquad a=\sqrt{100}=10,\qquad \beta x_*^2=10-1=9,
$$

$$
x_*=\sqrt{\frac{9}{10^5}}=0.00949\ \text{mol/L}.
$$

Of the Cu(I), one tenth is free, $1.0\times10^{-5}$ mol/L, and nine tenths are bound, $9.0\times10^{-5}$ mol/L. The total chloride is

$$
X_*=0.009487+2(9.0\times10^{-5})=0.00967\ \text{mol/L}.
$$

**In this model, equal populations need about 9.5 mmol/L of free chloride, or 9.7 mmol/L in total.** The large-$Kp$ estimate gives 0.0100 mol/L, about 5% above the value from equation (4).

One way to prepare this state is to start with Cu(I) alone. Making $p$ of Cu(II) consumes $2p$ of Cu(I) and deposits $p$ of metal. If $p$ of Cu(I) is to remain, the start must be $3p=3\times10^{-4}$ mol/L. The final amounts of metal, Cu(I) and Cu(II) are then all equal to $p$ per litre of solution. Some solid CuCl may form at first, while the Cu(I) concentration is still high, but it is no longer present at the final equilibrium.

This preparation also isolates the cause. If the same chloride is present but cannot bind copper, then $a=1$, $n=Km^2$, and conservation of the starting material requires $m+2Km^2=3\times10^{-4}$. The positive solution is $m=1.2\times10^{-5}$ mol/L, against $1.0\times10^{-4}$ mol/L with binding. Within the ideal model, the protection comes from complex formation and not from the mere presence of chloride ions.

Both outcomes were tested by minimising the Gibbs energy directly over the possible compositions. Equation (5) supplied the total chloride, but the minimisation itself imposed no equilibrium condition and no equality of the populations. The numerical output follows this text.

## How sharply the balance changes

Keep the dissolved copper fixed at $C=m+n$ and vary the free chloride. Equation (3) gives

$$
K_{\rm eff}m^2+m-C=0 .
$$

The positive root is

$$
m=\frac{-1+\sqrt{1+4K_{\rm eff}C}}{2K_{\rm eff}} .
$$

Multiplying numerator and denominator by $1+\sqrt{1+4K_{\rm eff}C}$ turns the numerator into $4K_{\rm eff}C$. Cancelling $2K_{\rm eff}$ leaves

$$
m=\frac{2C}{1+\sqrt{1+4K_{\rm eff}C}} . \tag{6}
$$

As chloride rises, $K_{\rm eff}$ falls, the denominator falls and $m$ rises. For $C=2\times10^{-4}$ mol/L the result is:

| Free chloride (mol/L) | $K_{\rm eff}$ | Cu(I) share |
|---|---|---|
| 0 | $1.0\times10^6$ | 6.8% |
| 0.003 | $2.8\times10^5$ | 12.6% |
| 0.0095 | $1.0\times10^4$ | 50% |
| 0.03 | $1.2\times10^2$ | 97.7% |
| 0.1 | 1.0 | 99.98% |

The change is gradual at first because $a$ stays near one until $\beta x^2$ is comparable with one. Once $\beta x^2\gg1$, we have $a\simeq\beta x^2$ and $K_{\rm eff}\simeq K/(\beta^2x^4)$. Between 0.003 and 0.03 mol/L the fall of $K_{\rm eff}$ steepens from roughly the second power of $x$ to nearly the fourth, which is why the balance shifts so quickly there. Equality is one point on a continuous shift in composition, not a threshold at which disproportionation stops.

## What the Pourbaix diagram shows

A Pourbaix diagram marks the most stable state of copper as a function of electrode potential and pH. Neither couple considered here exchanges protons, so the boundaries are horizontal within the acidic region assumed. To draw the boundaries, we assign each dissolved oxidation state the same concentration $p$.

The Nernst equation for the metal and Cu(I), with $[\mathrm{Cu^+}]=p/a$, gives the lower boundary

$$
E_{\rm low}=E_1+\frac{k_BT}{e}\ln\frac pa .
$$

For Cu(II) and Cu(I) at equal concentration, $[\mathrm{Cu^{2+}}]/[\mathrm{Cu^+}]=p/(p/a)=a$, so the upper boundary is

$$
E_{\rm high}=E_2+\frac{k_BT}{e}\ln a .
$$

Chloride lowers the first boundary and raises the second by the same amount. Using equation (2) for $E_1-E_2$, their separation is

$$
\begin{aligned}
E_{\rm high}-E_{\rm low}
&=-(E_1-E_2)+\frac{k_BT}{e}(2\ln a-\ln p)\\
&=\frac{k_BT}{e}\ln\frac{a^2}{Kp}. 
\end{aligned} \tag{7}
$$

If this is negative, Cu(I) has no field and the metal borders directly on Cu(II). If it is positive, a Cu(I) field lies between them. The field opens at $a^2=Kp$, the same condition as equal populations in contact with metal. At 0.03 mol/L free chloride, $a=1+90=91$, and the width is

$$
0.02585\ \text{V}\times\ln\frac{91^2}{100}=0.114\ \text{V}.
$$

A different condition is obtained by comparing the formal potentials, $E_1-(k_BT/e)\ln a$ and $E_2+(k_BT/e)\ln a$. They refer to dissolved populations of 1 mol/L and cross when $a^2=K$. In the present model this happens at 0.100 mol/L free chloride, about ten times the value needed at $p=10^{-4}$ mol/L. This is a reference state only: with the solubility product used below, solid CuCl limits dissolved Cu(I) to about $2\times10^{-3}$ mol/L at that chloride concentration.

At the equality point of the example the formal potentials are still apart. Measured from $E_2$, they are 0.298 V for Cu(I)/Cu and 0.060 V for Cu(II)/Cu(I). The low copper concentration closes this gap: it adds $(k_BT/e)\ln p=-0.238$ V to the first couple, while the equal populations add nothing to the second. Both electrodes then stand at 0.060 V, as equilibrium requires.

## Must chloride prefer copper(I)?

Suppose that a ligand also binds Cu(II), and let $b$ be the ratio of all Cu(II) to free $\mathrm{Cu^{2+}}$. Then $[\mathrm{Cu^{2+}}]=n/b$, and equation (1) becomes

$$
\frac nb=K\left(\frac ma\right)^2,
\qquad\text{so}\qquad
\frac n{m^2}=\frac{Kb}{a^2}. \tag{8}
$$

Disproportionation is weakened whenever $a^2>b$. A preference for Cu(I) helps but is not necessary. If both states are bound equally, $a=b>1$, the constant still falls to $K/a$, because two bound Cu(I) are lost for each bound Cu(II) gained.

Equal populations then require $a=Kp=100$. If both states form complexes with two ligands and the same $\beta=10^5$, the free ligand concentration is $\sqrt{99/10^5}=0.0315$ mol/L. This is about 3.3 times the value without Cu(II) binding: protection remains, but it costs more ligand.

## Where the simple result stops

The first limit is precipitation of solid CuCl. The solution stays free of it if $[\mathrm{Cu^+}]x\le K_s$, where $K_s$ is the solubility product. On the line of equal populations, $p=a^2/K$, and therefore $[\mathrm{Cu^+}]=p/a=a/K$. The condition becomes

$$
ax\le KK_s. \tag{9}
$$

With the round value $K_s=2\times10^{-7}$, the right side is 0.2. The limit is reached at $x=0.0123$ mol/L and $p=2.6\times10^{-4}$ mol/L. The example lies below it: its ion product is $9.5\times10^{-8}$, about half of $K_s$.

More copper does not move the equality point further along equation (4). When solid CuCl is present, $[\mathrm{Cu^+}]=K_s/x$, so $m=aK_s/x$ and $n=KK_s^2/x^2$. Setting these equal gives $ax=KK_s$ again. Since $ax=x+\beta x^3$ rises steadily with $x$, this fixes one chloride concentration. If chloride is supplied so that $x$ stays at this value, additional copper goes into the solids, not into larger equal populations in solution. If the total chloride is fixed instead, precipitation of CuCl lowers $x$, so $n=KK_s^2/x^2$ rises and Cu(II) becomes the majority.

The second limit is the choice of complexes. Neutral dissolved CuCl adds a term $\beta_1x$ to $a$, and $\mathrm{CuCl^+}$ gives Cu(II) a factor $b=1+\beta'x$. Equality now means $a^2=Kpb$, from equation (8). With trial constants $\beta_1=500$ and $\beta'=1$, the required free chloride becomes 0.0073 mol/L, 23% below the basic model. The direction is understandable: at this concentration $b$ exceeds one by less than 1%, whereas the new term in $a$ is about 3.7. Much of the required binding is then supplied by neutral CuCl.

This shift shows the sensitivity to one plausible addition; it is not an error bound. Activity coefficients and higher chloride complexes are also left out. For a real solution, the figure of 9.5 mmol/L should be read as an indication that a few to about ten mmol/L of chloride is needed at this copper concentration. Since $x_*\propto\beta^{-1/2}$, taking $\beta=3\times10^5$ instead of $10^5$ already lowers it to 5.5 mmol/L. A closer value requires equilibrium constants that apply to the actual temperature and ionic medium.

## Table of computed values

```
K, disproportionation (dimensionless): 1.000e+06
beta, CuCl2- formation (dimensionless): 1.000e+05
Ks, CuCl solubility (dimensionless): 2.000e-07
Temperature: 300.0 K
Thermal voltage kT/e: 0.025852 V
Standard Cu+/Cu potential above Cu2+/Cu+: 0.35716 V
Chosen population p of each state: 1.000e-04 mol/L
Total dissolved copper: 2.000e-04 mol/L
K*p (dimensionless): 100.000
Threshold p without chloride: 1.000e-06 mol/L
Binding factor at equality: 10.0000
Free chloride at equality: 0.009487 mol/L
Total chloride at equality: 0.009667 mol/L
Fourth-root estimate of free chloride: 0.010000 mol/L
Minimised Cu(I): 1.00000e-04 mol/L
Minimised Cu(II): 1.00000e-04 mol/L
Metal formed per litre: 1.00000e-04 mol/L
Free Cu+: 1.00000e-05 mol/L
CuCl2-: 9.00000e-05 mol/L
Ion product [Cu+][Cl-]: 9.4868e-08
Common electrode potential: 0.05953 V
Formal Cu(I)/Cu potential at equality: 0.29763 V
Formal Cu(II)/Cu(I) potential at equality: 0.05953 V
Free chloride where formal potentials cross: 0.09995 mol/L
Cu(I) left with inert chloride, start 3p: 1.2000e-05 mol/L
Free Cl- 0.00000 mol/L: K_eff 1.0000e+06, Cu(I) share 6.83 %
Free Cl- 0.00300 mol/L: K_eff 2.7701e+05, Cu(I) share 12.56 %
Free Cl- 0.00949 mol/L: K_eff 1.0000e+04, Cu(I) share 50.00 %
Free Cl- 0.03000 mol/L: K_eff 1.2076e+02, Cu(I) share 97.69 %
Free Cl- 0.10000 mol/L: K_eff 9.9800e-01, Cu(I) share 99.98 %
Cu(I) field width at 0.030 mol/L Cl-: 0.11418 V
Free ligand at equality if both bind equally: 0.03146 mol/L
Trial CuCl(aq) constant: 500.0
Trial CuCl+ constant: 1.0
Free chloride with added complexes: 0.007329 mol/L
Change from added complexes: -22.74 %
Highest p without CuCl(s): 2.6291e-04 mol/L
Free chloride at that ceiling: 0.012335 mol/L
```
